# Longuet-Higgins–Widom augmented van der Waals equation

A homogeneous fluid of hard spheres with a weak, long-ranged attraction has the pressure $p=p_{\rm hs}-a\rho^2$. Here $p_{\rm hs}$ is the pressure of the hard spheres at the same number density $\rho$ and temperature $T$, and $a$ measures the integrated attraction. In terms of the compressibility factor $Z=p/(\rho k_BT)$ and the packing fraction $\eta$,

$$Z=Z_{\rm hs}(\eta)-\frac{a\rho}{k_BT}. \tag{1}$$

In the same states the configurational energy and entropy per molecule are

$$u^{\rm ex}=-a\rho,\qquad s^{\rm ex}=s^{\rm ex}_{\rm hs}(\eta). \tag{2}$$

Route 1 derives (1) and (2) from the partition function by switching on the attraction. Route 2 derives them from Newton's equations by adding up the forces between molecules.

## Model and conventions

The fluid consists of $N$ identical classical molecules of mass $m$ in a volume $V$, with $\rho=N/V$ and $\beta=1/k_BT$. The symbols $f$, $u$ and $s$ denote the Helmholtz free energy, internal energy and entropy per molecule. "Configurational", marked by the superscript ex, means the excess over the ideal gas at the same $\rho$ and $T$. The molecules are structureless. Internal motions that do not couple to the positions would add a function of $T$ to $f$ and leave (1) and (2) unchanged.

The potential energy is a sum of pair terms, each with a hard core of diameter $d$ and an attractive tail:

$$\Phi(r)=\begin{cases}\infty, & r<d,\\ w(r), & r\ge d.\end{cases} \tag{3}$$

The core defines the covolume $b=2\pi d^3/3$ and the packing fraction $\eta=\pi d^3\rho/6$, so that $b\rho=4\eta$. The tail has a range $\ell$ and a fixed shape $\varphi$:

$$w(r)=-\frac{2a}{\ell^3}\,\varphi(r/\ell),\qquad \int\varphi(x)\,d^3x=1,\qquad a=-\frac12\int w(r)\,d^3r. \tag{4}$$

We take $\varphi$ to be non-negative and continuously differentiable, with $\varphi$ and $x\varphi'$ falling off at least as fast as $x^{-4}$. Their largest magnitudes are written $\varphi_0=\max\varphi$ and $\varphi_1=\max|x\varphi'|$. One such shape is $\varphi=e^{-x}/8\pi$. The integrals in (4) run over all space, core included, which makes $a$ independent of $\ell$. Neither $a$ nor $d$ depends on temperature or density.

Two limits are taken in a fixed order. The thermodynamic limit, $N,V\to\infty$ at fixed $\rho$, comes first. The **Kac limit**, $\ell/d\to\infty$ at fixed $a$ and $d$, comes second. In it the depth of the tail falls as $\ell^{-3}$ while the number of molecules within its range grows as $\ell^3$.

The pair distribution function $g(r)$ is defined so that $\rho g(r)\,d^3r$ is the mean number of molecules in an element $d^3r$ at distance $r$ from a given molecule. It vanishes inside the core, and $h=g-1$ is the total correlation function. Counting each pair once, the average of any pair sum in a homogeneous fluid is

$$\Big\langle\sum_{i<j}A(r_{ij})\Big\rangle=\frac{N\rho}{2}\int A(r)\,g(r)\,d^3r. \tag{5}$$

Densities are restricted to those at which the hard spheres form a homogeneous fluid. Both routes take its equation of state as an input, and for explicit results we adopt the Carnahan–Starling form

$$Z_{\rm hs}(\eta)=\frac{1+\eta+\eta^2-\eta^3}{(1-\eta)^3}. \tag{6}$$

## Route 1: switching on the attraction in the free energy

### Step 1. A family of fluids

Multiply the tail by a coupling parameter $\lambda$ between 0 and 1. With $W=\sum_{i<j}w(r_{ij})$, the canonical partition function is

$$Q_\lambda=\frac{1}{N!\,(\Lambda^3)^N}\int d^3r_1\cdots d^3r_N\;\Theta\,e^{-\beta\lambda W}, \tag{7}$$

where $\Lambda=(2\pi\hbar^2/mk_BT)^{1/2}$ is the thermal wavelength. The factor $\Theta$ equals 1 if no two cores overlap and 0 otherwise. The value $\lambda=0$ gives the hard spheres, and $\lambda=1$ gives the fluid (3).

Differentiating $F_\lambda=-k_BT\ln Q_\lambda$ brings down one factor of $W$ each time:

$$\frac{\partial F_\lambda}{\partial\lambda}=\langle W\rangle_\lambda,\qquad \frac{\partial^2F_\lambda}{\partial\lambda^2}=-\beta\left(\langle W^2\rangle_\lambda-\langle W\rangle_\lambda^2\right). \tag{8}$$

The averages are those of the fluid at coupling $\lambda$.

### Step 2. Integration over the coupling

Insert (5) into the first of equations (8) and integrate from 0 to 1:

$$f=f_{\rm hs}+\frac{\rho}{2}\int_0^1d\lambda\int w(r)\,g_\lambda(r)\,d^3r.$$

Now write $g_\lambda=1+h_\lambda$. The term with 1 does not depend on $\lambda$, and by (4) it equals $-a\rho$. Hence

$$f=f_{\rm hs}-a\rho+R,\qquad R=\frac{\rho}{2}\int_0^1d\lambda\int w(r)\,h_\lambda(r)\,d^3r. \tag{9}$$

The remainder $R$ contains the whole effect of correlations on the tail energy, including the exclusion of other molecules from the core, where $h_\lambda=-1$.

### Step 3. The remainder vanishes in the Kac limit

The premise of this route is that the fluid stays homogeneous, with a bounded correlation volume, along the whole path:

$$\int|h_\lambda(r)|\,d^3r\le H\qquad\text{for }0\le\lambda\le1. \tag{10}$$

The bound $H$ may depend on the state. It is taken to be independent of $\lambda$ and of $\ell$ for large $\ell$, and to hold in a neighbourhood of the state considered.

Since $|w|\le2a\varphi_0/\ell^3$ at every distance,

$$|R|\le a\rho\,\frac{\varphi_0H}{\ell^3}. \tag{11}$$

The right side tends to zero in the Kac limit, which leaves $f=f_{\rm hs}-a\rho$. No expansion in powers of $\beta$ has been made, so (11) bounds the sum of all the corrections.

### Step 4. The hard-sphere free energy

The factor $\Theta$ contains no temperature, and $\eta$ is the one dimensionless combination of $\rho$ and $d$. The configurational free energy of the hard spheres therefore has the form $k_BT\,\psi(\eta)$, with $\psi(0)=0$. Adding the ideal-gas part gives

$$f=k_BT\left[\ln(\rho\Lambda^3)-1+\psi(\eta)\right]-a\rho. \tag{12}$$

For $a=0$ the relation $p=\rho^2(\partial f/\partial\rho)_T$ gives $Z_{\rm hs}=1+\eta\psi'$. The form (6) has $Z_{\rm hs}-1=(4\eta-2\eta^2)/(1-\eta)^3$, so

$$\psi(\eta)=\int_0^\eta\frac{Z_{\rm hs}(t)-1}{t}\,dt=\frac{\eta(4-3\eta)}{(1-\eta)^2}. \tag{13}$$

### Step 5. Pressure, entropy and energy

For each $\ell$, the equilibrium free energy density $\rho f$ is convex in $\rho$ and concave in $T$. The derivatives of a convergent sequence of convex functions converge wherever the limit is differentiable. We may therefore differentiate (12) after taking the Kac limit. The density derivative is

$$p=\rho^2\Big(\frac{\partial f}{\partial\rho}\Big)_T=\rho k_BT\,(1+\eta\psi')-a\rho^2,$$

which is (1). With $\Lambda\propto T^{-1/2}$, the temperature derivative gives

$$s=k_B\left[\tfrac52-\ln(\rho\Lambda^3)-\psi(\eta)\right],\qquad u=f+Ts=\tfrac32k_BT-a\rho.$$

The term $-a\rho$ is independent of $T$ and drops out of the entropy. Thus $s^{\rm ex}=-k_B\psi(\eta)$, the hard-sphere value, and $u^{\rm ex}=-a\rho$. These are equations (2).

The chemical potential follows as

$$\mu=f+\frac p\rho=k_BT\left[\ln(\rho\Lambda^3)+\psi+Z_{\rm hs}-1\right]-2a\rho. \tag{14}$$

## Route 2: adding up the forces

This route works at full coupling and uses no partition function. Time averages are taken to equal equilibrium averages, in which the velocities are Maxwellian and independent of the positions.

### Step 1. The virial theorem

Consider $G=\sum_i m\,\mathbf r_i\cdot\mathbf v_i$. By Newton's equations,

$$\frac{dG}{dt}=\sum_i mv_i^2+\sum_i\mathbf r_i\cdot\mathbf F_i,$$

where $\mathbf F_i$ is the total force on molecule $i$. In a closed vessel at finite energy $G$ is bounded, so the long-time average of $dG/dt$ is zero. Each of the $N$ terms of the first sum averages to $k_BT$ for each of the three velocity components.

The second sum has a part from the walls and a part from the pairs. A wall element $dA$ with outward normal $\mathbf n$ exerts the mean force $-p\,\mathbf n\,dA$. The walls thus contribute $-p\oint\mathbf r\cdot\mathbf n\,dA$, and by the divergence theorem this integral is three times the volume $V$. By Newton's third law each pair contributes $\mathbf r_{ij}\cdot\mathbf F_{ij}$, where $\mathbf r_{ij}=\mathbf r_i-\mathbf r_j$ and $\mathbf F_{ij}$ is the force of $j$ on $i$. Therefore

$$p=\rho k_BT+\frac{1}{3}\,\frac{1}{V}\Big\langle\sum_{i<j}\mathbf r_{ij}\cdot\mathbf F_{ij}\Big\rangle=\rho k_BT+p_{\rm core}+p_{\rm tail}. \tag{15}$$

The last two terms come from the impulsive forces of the cores and the smooth forces of the tail.

### Step 2. The collisions

Let $c$ be the speed at which two molecules approach along their line of centres. It is the difference of two independent Maxwellian components, so it is Gaussian with variance $2k_BT/m$:

$$n(c)=\Big(\frac{m}{4\pi k_BT}\Big)^{1/2}e^{-mc^2/4k_BT}.$$

An elastic collision reverses $c$. The reduced mass is $m/2$, so each partner receives an impulse $mc$ along the line of centres. The separation at that instant is $d$, and the collision adds $mcd$ to the time integral of the pair sum.

A pair collides within a time $dt$ if $c>0$ and its separation lies in a shell of area $4\pi d^2$ and thickness $c\,dt$. The number of collisions per unit time with approach speed in the interval $dc$ is then

$$\frac{N\rho}{2}\,g(d^+)\,4\pi d^2\,c\,n(c)\,dc,$$

where $g(d^+)$ is the value just outside contact. Multiply by $\frac{1}{3}\,\frac{mcd}{V}$ and integrate, using $\int_0^\infty c^2n(c)\,dc=k_BT/m$:

$$p_{\rm core}=\frac{2\pi}{3}d^3\rho^2k_BT\,g(d^+)=4\eta\,\rho k_BT\,g(d^+). \tag{16}$$

For hard spheres without a tail, (15) and (16) give $Z_{\rm hs}=1+4\eta\,g_{\rm hs}(d^+)$. The form (6) corresponds to $g_{\rm hs}(d^+)=(1-\eta/2)/(1-\eta)^3$.

### Step 3. The tail forces

For the tail, $\mathbf r_{ij}\cdot\mathbf F_{ij}=-r_{ij}\,w'(r_{ij})$. Equation (5) gives

$$p_{\rm tail}=-\frac{\rho^2}{6}\int r\,w'(r)\,g(r)\,d^3r. \tag{17}$$

Split $g=1+h$. In the term with 1, integrate by parts. The boundary terms vanish because $r^3w\to0$ at both ends:

$$-\frac{2\pi}{3}\rho^2\int_0^\infty r^3w'\,dr=2\pi\rho^2\int_0^\infty r^2w\,dr=-a\rho^2.$$

For the term with $h$, the first premise of this route is that the fluid at full coupling is homogeneous, with

$$\int|h(r)|\,d^3r\le H \tag{18}$$

and $H$ independent of $\ell$ for large $\ell$. Since $|rw'|\le2a\varphi_1/\ell^3$,

$$\left|p_{\rm tail}+a\rho^2\right|\le a\rho^2\,\frac{\varphi_1H}{3\ell^3}.$$

In the Kac limit the pressure (15) therefore becomes

$$p=\rho k_BT\left[1+4\eta\,g(d^+)\right]-a\rho^2. \tag{19}$$

### Step 4. The contact value

The mean tail potential at a point in the homogeneous fluid is $\rho\int w\,d^3r=-2a\rho$. It is the same at every point, so it exerts no force. The second premise of this route is that the fluctuations about this mean field leave the contact value unchanged in the Kac limit.

The molecules then collide as hard spheres do in a constant potential, and $g(d^+)=g_{\rm hs}(d^+)$ at the same $\eta$. The bracket in (19) becomes $Z_{\rm hs}(\eta)$, and (19) is equation (1).

### Step 5. Energy and entropy

The cores store no potential energy. By (5) the energy per molecule is

$$u=\tfrac32k_BT+\frac\rho2\int w\,g\,d^3r.$$

Under (18) the last term differs from $-a\rho$ by at most $a\rho\,\varphi_0H/\ell^3$. In the Kac limit, $u=\tfrac32k_BT-a\rho$.

The entropy follows from the Gibbs relation $T\,ds=du-(p/\rho^2)\,d\rho$. The energy contributes $-a\,d\rho$ and the pressure contributes $+a\,d\rho$, so $a$ cancels:

$$ds=\tfrac32k_B\frac{dT}{T}-k_BZ_{\rm hs}(\eta)\,\frac{d\rho}{\rho}. \tag{20}$$

The third premise is that a path of homogeneous states, on which the first two premises hold, joins the state to the dilute gas. Subtract from (20) the ideal-gas differential, which has 1 in place of $Z_{\rm hs}$. Integration along the path from $\rho=0$, where $s^{\rm ex}=0$, gives

$$s^{\rm ex}=-k_B\int_0^\eta\frac{Z_{\rm hs}(t)-1}{t}\,dt.$$

This is independent of $a$ and hence equal to the hard-sphere value, which completes the second derivation of (1) and (2).

## Consequences of either route

### The critical point

Define the reduced temperature $\theta=bk_BT/a$ and the reduced pressure $\Pi=pb^2/a$. With $\rho=4\eta/b$, equation (1) reads

$$\Pi=4\theta\,\eta Z_{\rm hs}(\eta)-16\eta^2. \tag{21}$$

The slope of an isotherm is $\partial\Pi/\partial\eta=4\theta\chi-32\eta$, where $\chi=d(\eta Z_{\rm hs})/d\eta$. For the reference (6),

$$\chi=\frac{1+4\eta+4\eta^2-4\eta^3+\eta^4}{(1-\eta)^4},\qquad \chi'=\frac{8+20\eta-4\eta^2}{(1-\eta)^5}.$$

The slope vanishes on the spinodal, $\theta=8\eta/\chi$. At the critical point the second derivative vanishes too, so $\theta\chi'=8$. Eliminating $\theta$ gives $\chi=\eta\chi'$, and multiplication by $(1-\eta)^5$ turns this into

$$D(\eta)=1-5\eta-20\eta^2-4\eta^3+5\eta^4-\eta^5=0. \tag{22}$$

The derivative $D'=-5-40\eta-12\eta^2+20\eta^3-5\eta^4$ is negative for $0<\eta<1$, because $20\eta^3<40\eta$ there. Since $D(0)=1$ and $D(1)=-24$, the interval contains one root. The derivative of $8\eta/\chi$ has the sign of $D$, so this root is the maximum of the spinodal.

| Quantity | Formula | Value |
|---|---|---|
| $\eta_c$ | root of (22) | 0.1304 |
| $\theta_c=bk_BT_c/a$ | $8\eta_c/\chi(\eta_c)$ | 0.3773 |
| $Z_c$ | $Z_{\rm hs}(\eta_c)-\chi(\eta_c)/2$ | 0.3590 |
| $\Pi_c=p_cb^2/a$ | $4\eta_c\theta_cZ_c$ | 0.07067 |

These four numbers are independent of $a$ and $d$, because neither parameter appears in (21).

### Isochores and coexistence

Along a homogeneous isochore, (2) makes $u^{\rm ex}$ and $s^{\rm ex}$ constant. The configurational heat capacity at constant volume is zero, and the pressure is linear in $T$ with slope $\rho k_BZ_{\rm hs}$.

Below $T_c$, a liquid at $\eta_l$ and a vapour at $\eta_v$ coexist when their pressures and chemical potentials agree. Put $P=\eta Z_{\rm hs}$ and $M=\ln\eta+\psi+Z_{\rm hs}-1$. Equations (21) and (14) give

$$\theta\,(P_l-P_v)=4(\eta_l^2-\eta_v^2),\qquad \theta\,(M_l-M_v)=8(\eta_l-\eta_v). \tag{23}$$

Eliminating $\theta$ leaves $(\eta_l+\eta_v)(M_l-M_v)=2(P_l-P_v)$, which fixes $\eta_v$ for a chosen $\eta_l$.

At a mean density $\rho$ between $\rho_v$ and $\rho_l$, the liquid fills the volume fraction $(\rho-\rho_v)/(\rho_l-\rho_v)$. Each phase has the configurational energy density $-a$ times its own density squared. Adding the two parts gives

$$u^{\rm ex}=-a\rho-\frac a\rho\,(\rho_l-\rho)(\rho-\rho_v). \tag{24}$$

This lies below $-a\rho$, so (2) applies to the one-phase part of an isochore and ends at the coexistence curve.

### Critical constants of a model process gas

Take a model gas whose molecules have the mass of sulfur hexafluoride, 146.06 amu. Give it an assumed critical temperature of 320 K and an assumed critical pressure of 4 MPa. Both are round model parameters, and the results below belong to the model and are not properties of real SF₆.

The critical-point formulas invert to

$$b=4\eta_cZ_c\frac{k_BT_c}{p_c},\qquad a=\frac{bk_BT_c}{\theta_c},\qquad \rho_c=\frac{p_c}{Z_ck_BT_c}.$$

Two critical constants thus fix both parameters, and the third constant follows.

| Quantity | Model value |
|---|---|
| Core diameter $d$ | 0.462 nm |
| Attraction constant $a$ | 15.1 meV nm³ |
| Critical number density $\rho_c$ | 2.52 nm⁻³ |
| Critical mass density $m\rho_c$ | 612 kg/m³ |
| $u^{\rm ex}$ on the critical isochore, $T\ge T_c$ | −38.1 meV |
| $s^{\rm ex}/k_B$ on the same isochore | −0.623 |

The critical pressure is the difference between a hard-sphere pressure of 19.4 MPa and an attractive term $a\rho_c^2$ of 15.4 MPa.

For a liquid at $\eta_l=$ 0.25, equations (23) give a vapour at $\eta_v=$ 0.0445, a temperature of 287 K and a pressure of 2.30 MPa. The enthalpy of vaporization per molecule can be found from the energy or from the entropy in (2):

$$L=a(\rho_l-\rho_v)+p\Big(\frac1{\rho_v}-\frac1{\rho_l}\Big)=k_BT\Big[\ln\frac{\eta_l}{\eta_v}+\psi(\eta_l)-\psi(\eta_v)\Big].$$

Both expressions give 73.8 meV for the model.

## What each route assumes

### Shared premises

Both routes use classical molecules, the pair potential (3) with constant $a$ and $d$, and the Kac limit taken after the thermodynamic limit. Neither derives $Z_{\rm hs}$. Equations (1) and (2) hold with the equation of state of the hard-sphere fluid, whatever its form, while the critical numbers rest on the further premise (6).

### Separate premises

| | Route 1 | Route 2 |
|---|---|---|
| Starting point | Canonical partition function | Newton's equations, with time averages equal to equilibrium averages |
| Bound on correlations | (10), at every coupling | (18), at full coupling |
| Contact value | No premise | Equal to that of hard spheres |
| Path | From $\lambda=0$ to $\lambda=1$ at fixed density | From the dilute gas, for the entropy |
| First result | Free energy | Pressure and energy |
| Entropy found by | Differentiation | Integration |

The Boltzmann factor in (7) depends on $\lambda$ and $T$ through $\lambda/T$. The fluid at coupling $\lambda$ therefore has the structure of the fully coupled fluid at temperature $T/\lambda$. Premise (10) is thus a statement about the whole isochore from infinite temperature down to $T$.

Route 2 needs its bound at a single state to find the pressure, but it adds the premise about the contact value. That premise follows from Route 1 together with the virial theorem. Condition (10) contains (18), so (19) holds, and comparing (19) with the pressure from (12) forces $g(d^+)=g_{\rm hs}(d^+)$.

Route 1 also yields an inequality under a weaker premise. The second derivative in (8) is minus $\beta$ times a variance, so $F_\lambda$ is concave and $F_1\le F_0+\langle W\rangle_0$. If (10) holds at $\lambda=0$, the Kac limit gives $f\le f_{\rm hs}-a\rho$, whether or not the attracting fluid is homogeneous.

### States that the premises exclude

In a two-phase state, $g$ tends at large distance to the volume average of the squared density divided by $\rho^2$. This ratio exceeds 1, so $h$ is not integrable and both bounds fail, in agreement with (24).

The compressibility relation $k_BT(\partial\rho/\partial p)_T=1+\rho\int h\,d^3r$ and the bound (18) imply $(\partial p/\partial\rho)_T\ge k_BT/(1+\rho H)$. The slope vanishes at the critical point, so no single $H$ serves for a neighbourhood of it. On both routes the critical constants are limits approached from the one-phase side.

### The role of the Kac limit

At finite $\ell$, suppose that $g$ is replaced in the tail integrals by a step from 0 to 1 at $r=d$. Route 1 then gives the tail pressure $-a_d\rho^2$, with $a_d=-2\pi\int_d^\infty r^2w\,dr$. In Route 2 the integration by parts of (17) acquires a boundary term:

$$p_{\rm tail}=-a_d\rho^2+b\rho^2w(d).$$

With the hard-sphere contact value, the two pressures differ by $b\rho^2w(d)$, which vanishes as $\ell^{-3}$. In the dilute gas the contact value is $e^{-\beta w(d)}$, and its first-order part adds $-b\rho^2w(d)$ to (16), cancelling the difference. The contact premise of Route 2 therefore depends on the Kac limit.

The second virial coefficient shows the approach to that limit with no premise about correlations:

$$B_2=b-2\pi\int_d^\infty\left(e^{-\beta w}-1\right)r^2\,dr.$$

Equation (1) requires $B_2/b=1-1/\theta$. For the shape $\varphi=e^{-x}/8\pi$ at $\theta=\theta_c$, the integral approaches this value as the range grows:

| $\ell/d$ | $B_2/b$ |
|---|---|
| 1 | -1.4884 |
| 2 | -1.6206 |
| 5 | -1.6478 |
| 20 | -1.6503 |
| Kac limit | -1.6503 |